# Liouville Flow from the Wigner Equation and Its Barrier Correction: test program

```python
"""
Result under test (mass 1, W = Wigner function, V = potential):
  dW/dt = -p W_x + V' W_p - (hbar^2/24) V''' W_ppp + (hbar^4/1920) V^(5) W_ppppp - ...
Liouville flow is exact for quadratic V, and has an O(hbar^2) error for smooth W.
For V = V0 exp(-x^2/(2 a^2)) and a Gaussian momentum distribution of width sigma_p,
with eps = hbar/(a sigma_p), the third-derivative term relative to the force term is
  -3 eps^2/8 at the centre, and 5 eps^2/32 in root-mean-square size.
The full nonlocal force term at the centre is (1 + eps^2/4)^(-3/2) times the classical one.
Atomic units inside; eV, angstrom and fs in the output.
"""
import math
import numpy as np
from numpy.fft import fft, ifft, fftfreq
from scipy.constants import physical_constants
from scipy.integrate import solve_ivp
from scipy.linalg import eigh

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
BOHR_ANG = physical_constants["Bohr radius"][0] * 1e10
TIME_FS = physical_constants["atomic unit of time"][0] * 1e15


# ---------- Wigner function from its definition ----------
def superposition(x, alpha, packets):
    """Sum of Gaussian packets (amplitude, centre, wavenumber), and its second derivative."""
    psi = np.zeros_like(x, dtype=complex)
    curvature = np.zeros_like(psi)
    for amplitude, centre, wavenumber in packets:
        g = amplitude * np.exp(-alpha * (x - centre)**2 / 2 + 1j * wavenumber * x)
        slope = -alpha * (x - centre) + 1j * wavenumber
        psi += g
        curvature += (slope**2 - alpha) * g
    return psi, curvature


Y = np.linspace(-30, 30, 1201)
DY = Y[1] - Y[0]


def wigner(left, right, x, p, hbar):
    """Quadrature of exp(-ipy/hbar) left(x+y/2) conj(right(x-y/2)); p may be complex."""
    product = left(x + Y / 2) * np.conj(right(x - Y / 2))
    phase = np.exp(-1j * np.multiply.outer(np.asarray(p), Y) / hbar)
    return phase @ product * DY / (2 * np.pi * hbar)


def p_derivative(order, function, p, radius):
    """Derivative of an entire function by a Cauchy contour sum."""
    angle = 2 * np.pi * np.arange(32) / 32
    values = function(p + radius * np.exp(1j * angle))
    return math.factorial(order) * np.mean(values * np.exp(-1j * order * angle)) / radius**order


cat = [(1.0, -1.5, 0.4), (0.7, 1.5, -0.3)]


def cat_state(x):
    return superposition(x, 1.0, cat)[0]


# ---------- Test: gradient series against the Schroedinger equation ----------
hbar_test = 0.8
polynomial = np.polynomial.Polynomial([0, 0.3, -0.4, 0.2, 0.1, 0.03])


def cat_rate(x):
    psi, curvature = superposition(x, 1.0, cat)
    return -1j / hbar_test * (-hbar_test**2 / 2 * curvature + polynomial(x) * psi)


series_error, third_sizes, fifth_sizes = [], [], []
for x0, p0 in [(0.0, 0.3), (0.4, -0.7), (-0.8, 0.5), (1.2, 0.2)]:
    exact_rate = 2 * wigner(cat_rate, cat_state, x0, p0, hbar_test).real

    def w_of_p(p):
        return wigner(cat_state, cat_state, x0, p, hbar_test)

    h = 2e-3
    w_shift = [wigner(cat_state, cat_state, x0 + j * h, p0, hbar_test).real
               for j in (-2, -1, 1, 2)]
    w_x = (w_shift[0] - 8 * w_shift[1] + 8 * w_shift[2] - w_shift[3]) / (12 * h)
    d1, d3, d5 = [p_derivative(n, w_of_p, p0, 0.5).real for n in (1, 3, 5)]
    third = -hbar_test**2 / 24 * polynomial.deriv(3)(x0) * d3
    fifth = hbar_test**4 / 1920 * polynomial.deriv(5)(x0) * d5
    series_rate = -p0 * w_x + polynomial.deriv(1)(x0) * d1 + third + fifth
    series_error.append(abs(exact_rate - series_rate))
    third_sizes.append(abs(third))
    fifth_sizes.append(abs(fifth))
assert max(series_error) < 1e-8
assert max(third_sizes) > 1e-3 and max(fifth_sizes) > 1e-4

# ---------- Test: fringes keep the correction at order one ----------
separation = 3.0
fringe_hbars = (0.1, 0.05)
fringe_ratios = []
for hb in fringe_hbars:
    def fringe_state(x, hb=hb):
        return superposition(x, 1 / hb, [(1, -separation / 2, 0), (1, separation / 2, 0)])[0]

    def fringe_w(p, hb=hb):
        return wigner(fringe_state, fringe_state, 0.0, p, hb)

    p_fringe = np.pi * hb / (2 * separation)
    first = p_derivative(1, fringe_w, p_fringe, 0.5 * hb).real
    third = p_derivative(3, fringe_w, p_fringe, 0.5 * hb).real
    fringe_ratios.append(hb**2 * third / first)
assert abs(fringe_ratios[0] / -separation**2 - 1) < 0.10
assert abs(fringe_ratios[1] / -separation**2 - 1) < 0.05


# ---------- Test: exact classical transport for quadratic potentials ----------
def transport_error(linear, quadratic, quartic, duration=1.5, n=256, half_box=16.0):
    """Largest |W(t) - W0(traced-back point)| over sample points, relative to largest |W|."""
    dx = 2 * half_box / n
    x = -half_box + dx * np.arange(n)
    k = 2 * np.pi * fftfreq(n, dx)
    kinetic = ifft((k**2 / 2)[:, None] * fft(np.eye(n), axis=0), axis=0).real
    potential = linear * x + quadratic * x**2 / 2 + quartic * x**4
    energy, vectors = eigh(kinetic + np.diag(potential))
    psi = vectors @ (np.exp(-1j * energy * duration) * (vectors.T @ cat_state(x)))

    def orbit(t, z):
        return [z[1], -(linear + quadratic * z[0] + 4 * quartic * z[0]**3)]

    differences, sizes = [], []
    for index in (112, 122, 128, 135, 145):
        reach = min(index, n - 1 - index)
        shift = np.arange(-reach, reach + 1)
        for p in (-1.2, -0.4, 0.3, 1.1):
            w_now = np.sum(np.exp(-2j * p * shift * dx) * psi[index + shift]
                           * np.conj(psi[index - shift])).real * dx / np.pi
            back = solve_ivp(orbit, (duration, 0), [x[index], p], rtol=1e-11, atol=1e-12)
            x_old, p_old = back.y[:, -1]
            w_old = wigner(cat_state, cat_state, x_old, p_old, 1.0).real
            differences.append(abs(w_now - w_old))
            sizes.append(abs(w_now))
    return max(differences) / max(sizes)


quadratic_errors = [transport_error(0.2, c, 0.0) for c in (1.0, 0.0, -0.3)]
quartic_error = transport_error(0.2, 1.0, 0.05)
assert max(quadratic_errors) < 1e-7
assert quartic_error > 1e-2

# ---------- Barrier parameters ----------
V0_EV, A_ANG, SPREAD_EV, MEAN_EV = 0.05, 50.0, 0.025, 0.2
SIGMA_X_ANG, START_ANG, PATH_ANG = 60.0, -150.0, 300.0
height, width = V0_EV / HARTREE_EV, A_ANG / BOHR_ANG
sigma_p = np.sqrt(SPREAD_EV / HARTREE_EV)
p_mean = np.sqrt(2 * MEAN_EV / HARTREE_EV)
sigma_x, x_start = SIGMA_X_ANG / BOHR_ANG, START_ANG / BOHR_ANG
duration = PATH_ANG / BOHR_ANG / p_mean
eps = 1 / (width * sigma_p)


def barrier(x, a=width):
    return height * np.exp(-x**2 / (2 * a**2))


# Phase-space grid, with Fourier variables k (for x) and eta (for p).
NX, NP = 256, 128
x_min, box = -600 / BOHR_ANG, 1400 / BOHR_ANG
x = x_min + box * np.arange(NX) / NX
p = -0.12 + 0.48 * np.arange(NP) / NP
dp = p[1] - p[0]
k = 2 * np.pi * fftfreq(NX, box / NX)
eta = 2 * np.pi * fftfreq(NP, dp)
v1 = ifft(1j * k * fft(barrier(x))).real
v3 = ifft((1j * k)**3 * fft(barrier(x))).real

# ---------- Test: root-mean-square size of the correction ----------
momentum_part = np.exp(-(p - p_mean)**2 / (2 * sigma_p**2))
g_hat = fft(momentum_part)
g1 = ifft(1j * eta * g_hat).real
g3 = ifft((1j * eta)**3 * g_hat).real
force_term = np.outer(v1, g1)
rms_third = np.linalg.norm(np.outer(v3, g3)) / 24 / np.linalg.norm(force_term)
rms_formula = 5 * eps**2 / 32
assert abs(rms_third / rms_formula - 1) < 1e-6
potential_difference = barrier(x[:, None] + eta / 2) - barrier(x[:, None] - eta / 2)
full_term = ifft(1j * potential_difference * g_hat, axis=1).real
rms_full = np.linalg.norm(full_term - force_term) / np.linalg.norm(force_term)
assert abs(rms_full / rms_third - 1) < 0.05  # next order in eps^2 is left out


# ---------- Test: nonlocal term at the centre of the barrier ----------
def central_ratio(a):
    """Full over classical force term very near the centre, by quadrature."""
    x0, q0 = 1e-3 * a, 1e-3 * sigma_p
    e = np.linspace(-12, 12, 4001) / sigma_p
    integrand = ((barrier(x0 + e / 2, a) - barrier(x0 - e / 2, a))
                 * np.sin(e * q0) * np.exp(-(sigma_p * e)**2 / 2))
    full = -np.sum(integrand) * (e[1] - e[0]) / (2 * np.pi)
    gaussian = np.exp(-q0**2 / (2 * sigma_p**2)) / (np.sqrt(2 * np.pi) * sigma_p)
    classical = (-x0 / a**2 * barrier(x0, a)) * (-q0 / sigma_p**2 * gaussian)
    return full / classical


central_table = []
for a_ang in (50.0, 20.0, 10.0):
    a = a_ang / BOHR_ANG
    e_a = 1 / (a * sigma_p)
    ratio = central_ratio(a)
    assert abs(ratio / (1 + e_a**2 / 4)**-1.5 - 1) < 1e-5
    central_table.append((a_ang, e_a, -3 * e_a**2 / 8, ratio - 1))
# The leading estimate must match the full deviation up to the next order.
assert abs(central_table[0][3] - central_table[0][2]) < 0.15 * eps**4


# ---------- Test: von Neumann dynamics against Liouville flow ----------
def quantum_density(hbar, n):
    """Density from diagonalizing the Hamiltonian and propagating the density matrix."""
    xq = x_min + box * np.arange(n) / n
    kq = 2 * np.pi * fftfreq(n, box / n)
    kinetic = ifft(((hbar * kq)**2 / 2)[:, None] * fft(np.eye(n), axis=0), axis=0).real
    energy, vectors = eigh(kinetic + np.diag(barrier(xq)))
    propagator = (vectors * np.exp(-1j * energy * duration / hbar)) @ vectors.T
    middle = (xq[:, None] + xq) / 2
    relative = xq[:, None] - xq
    rho = np.exp(-(middle - x_start)**2 / (2 * sigma_x**2)
                 - (sigma_p * relative / hbar)**2 / 2 + 1j * p_mean * relative / hbar)
    rho /= np.sqrt(2 * np.pi) * sigma_x
    return np.sum((propagator @ rho) * propagator.conj(), axis=1).real[::n // NX]


def phase_space_density(hbar, steps=40):
    """Liouville flow plus third-derivative term; hbar = 0 gives pure Liouville flow."""
    w = np.outer(np.exp(-(x - x_start)**2 / (2 * sigma_x**2)), momentum_part)
    w = w / (2 * np.pi * sigma_x * sigma_p)
    s = 1 / (4 - 4**(1 / 3))  # fourth-order Suzuki splitting
    rate = np.outer(v1, eta) + hbar**2 / 24 * np.outer(v3, eta**3)
    factors = {}
    for fraction in (s, 1 - 4 * s):
        dt = fraction * duration / steps
        factors[fraction] = (np.exp(-0.5j * dt * np.outer(k, p)), np.exp(1j * dt * rate))
    for _ in range(steps):
        for fraction in (s, s, 1 - 4 * s, s, s):
            drift, kick = factors[fraction]
            w = ifft(drift * fft(w, axis=0), axis=0)
            w = ifft(kick * fft(w, axis=1), axis=1)
            w = ifft(drift * fft(w, axis=0), axis=0)
    return w.real.sum(axis=1) * dp


liouville = phase_space_density(0.0)
errors = {}
for hbar, n in ((1.0, 512), (0.5, 1024)):
    quantum = quantum_density(hbar, n)
    assert abs(quantum.sum() * box / NX - 1) < 1e-6
    corrected = phase_space_density(hbar)
    size = np.linalg.norm(quantum)
    errors[hbar] = (np.linalg.norm(quantum - liouville) / size,
                    np.linalg.norm(quantum - corrected) / size)
fall_liouville = errors[1.0][0] / errors[0.5][0]
fall_corrected = errors[1.0][1] / errors[0.5][1]
free_width = np.hypot(sigma_x, sigma_p * duration)
free = np.exp(-(x - x_start - p_mean * duration)**2 / (2 * free_width**2))
free /= np.sqrt(2 * np.pi) * free_width
barrier_effect = np.linalg.norm(liouville - free) / np.linalg.norm(liouville)

print(f"Series: largest error of dW/dt (model units) = {max(series_error):.1e}")
print(f"Series: largest third-derivative term (model units) = {max(third_sizes):.4f}")
print(f"Series: largest fifth-derivative term (model units) = {max(fifth_sizes):.5f}")
print(f"Fringes: packet separation d (model units) = {separation:.1f}")
for hb, ratio in zip(fringe_hbars, fringe_ratios):
    print(f"Fringes: hbar = {hb:.2f}, hbar^2 W_ppp/W_p (model units) = {ratio:.3f}")
for name, value in zip(("harmonic", "linear", "inverted"), quadratic_errors):
    print(f"Transport error, {name} potential (relative) = {value:.1e}")
print(f"Transport error, quartic term added (relative) = {quartic_error:.3f}")
print(f"Barrier height V0 = {V0_EV:.3f} eV")
print(f"Barrier width a = {A_ANG:.1f} angstrom")
print(f"Momentum-spread energy sigma_p^2/m = {SPREAD_EV:.3f} eV")
print(f"Mean-momentum energy p0^2/(2m) = {MEAN_EV:.3f} eV")
print(f"Coherence length hbar/sigma_p = {BOHR_ANG / sigma_p:.3f} angstrom")
print(f"eps = {eps:.4f}, eps^2 = {eps**2:.4f} (dimensionless)")
print(f"RMS third-derivative term / force term, grid = {100 * rms_third:.3f} %")
print(f"RMS third-derivative term / force term, 5 eps^2/32 = {100 * rms_formula:.3f} %")
print(f"RMS full nonlocal correction / force term = {100 * rms_full:.3f} %")
for a_ang, e_a, leading, full in central_table:
    print(f"Centre, a = {a_ang:.0f} angstrom: eps = {e_a:.3f}, "
          f"leading = {100 * leading:.2f} %, full = {100 * full:.2f} %")
print(f"Packet: initial position width = {SIGMA_X_ANG:.1f} angstrom")
print(f"Packet: initial mean position = {START_ANG:.1f} angstrom")
print(f"Packet: free path at mean momentum = {PATH_ANG:.1f} angstrom")
print(f"Packet: duration = {duration * TIME_FS:.2f} fs")
print(f"Packet: sigma_x sigma_p / hbar = {sigma_x * sigma_p:.3f} (dimensionless)")
print(f"Density change due to barrier, Liouville (relative L2) = {100 * barrier_effect:.3f} %")
for hbar in (1.0, 0.5):
    print(f"hbar factor {hbar:.1f}: Liouville density error = {100 * errors[hbar][0]:.5f} %")
    print(f"hbar factor {hbar:.1f}: error with third derivative = {100 * errors[hbar][1]:.6f} %")
print(f"Liouville error falls on halving hbar by factor {fall_liouville:.3f}")
print(f"Corrected error falls on halving hbar by factor {fall_corrected:.3f}")

# Windows around 4 and 16 allow for the next order in hbar^2 at the larger hbar.
assert 3.4 < fall_liouville < 4.6
assert 10 < fall_corrected < 24
assert errors[1.0][1] < 0.3 * errors[1.0][0]
print("OK")
```

Printed output:

```
Series: largest error of dW/dt (model units) = 7.4e-12
Series: largest third-derivative term (model units) = 3.9339
Series: largest fifth-derivative term (model units) = 2.06610
Fringes: packet separation d (model units) = 3.0
Fringes: hbar = 0.10, hbar^2 W_ppp/W_p (model units) = -9.567
Fringes: hbar = 0.05, hbar^2 W_ppp/W_p (model units) = -9.292
Transport error, harmonic potential (relative) = 2.4e-12
Transport error, linear potential (relative) = 6.1e-14
Transport error, inverted potential (relative) = 1.8e-12
Transport error, quartic term added (relative) = 0.262
Barrier height V0 = 0.050 eV
Barrier width a = 50.0 angstrom
Momentum-spread energy sigma_p^2/m = 0.025 eV
Mean-momentum energy p0^2/(2m) = 0.200 eV
Coherence length hbar/sigma_p = 17.458 angstrom
eps = 0.3492, eps^2 = 0.1219 (dimensionless)
RMS third-derivative term / force term, grid = 1.905 %
RMS third-derivative term / force term, 5 eps^2/32 = 1.905 %
RMS full nonlocal correction / force term = 1.870 %
Centre, a = 50 angstrom: eps = 0.349, leading = -4.57 %, full = -4.40 %
Centre, a = 20 angstrom: eps = 0.873, leading = -28.57 %, full = -23.01 %
Centre, a = 10 angstrom: eps = 1.746, leading = -114.30 %, full = -57.24 %
Packet: initial position width = 60.0 angstrom
Packet: initial mean position = -150.0 angstrom
Packet: free path at mean momentum = 300.0 angstrom
Packet: duration = 113.10 fs
Packet: sigma_x sigma_p / hbar = 3.437 (dimensionless)
Density change due to barrier, Liouville (relative L2) = 16.823 %
hbar factor 1.0: Liouville density error = 0.10573 %
hbar factor 1.0: error with third derivative = 0.001595 %
hbar factor 0.5: Liouville density error = 0.02651 %
hbar factor 0.5: error with third derivative = 0.000102 %
Liouville error falls on halving hbar by factor 3.989
Corrected error falls on halving hbar by factor 15.704
OK
```
